\section{Isotropic elasticity and sound speeds of a hexagonal layer}

A hexagonal layer has two independent in-plane elastic constants. They fix its Young's modulus and its Poisson ratio and, together with the mass density, the speeds of its two in-plane sound waves. The problems below derive these relations in order, and the last three apply them to a triangular lattice of springs. Each solution uses the results of the earlier ones.

\subsection{Conventions}

The layer lies in the $xy$ plane and is free of stress at rest. Displacements $\mathbf u(\mathbf r,t)$ are in the plane, and their gradients are small enough for linear elasticity. The strain is
\begin{equation}
\varepsilon_{ij}=\tfrac12\left(\partial_i u_j+\partial_j u_i\right),\qquad i,j\in\{x,y\}.
\end{equation}
The elastic energy $w$ is counted per unit area, so elastic constants and stresses have the unit N/m. The mass density $\rho$ is a mass per area. In the notation $e_1=\varepsilon_{xx}$, $e_2=\varepsilon_{yy}$, $e_6=2\varepsilon_{xy}$, the energy is
\begin{equation}
w=\tfrac12\sum_{I,J}C_{IJ}\,e_Ie_J,\qquad C_{IJ}=C_{JI}.
\label{eq:voigt}
\end{equation}
The symmetric matrix $C$ has six independent entries before any symmetry is used. LA and TA denote the longitudinal and the transverse in-plane acoustic wave.

\subsection{Problem 1: from six constants to two}

The layer is mapped onto itself by a rotation through $\pi/3$. Show that two elastic constants remain, and that the elastic energy is then unchanged by a rotation through any angle.

\paragraph{Solution.}
Combine the three strain components into a real and a complex number,
\begin{equation}
t=\varepsilon_{xx}+\varepsilon_{yy},\qquad
z=\varepsilon_{xx}-\varepsilon_{yy}+2i\varepsilon_{xy}.
\end{equation}
Take first a strain $\varepsilon_{ij}=m_im_j$, where $\mathbf m$ is the unit vector at angle $\psi$ to the $x$ axis. It has $t=1$ and $z=e^{2i\psi}$. Rotating the strain through $\theta$ replaces $\psi$ by $\psi+\theta$. Every symmetric strain is a linear combination of such strains, so in general
\begin{equation}
t\to t,\qquad z\to e^{2i\theta}z .
\end{equation}

The most general real quadratic form in the strain is
\begin{equation}
w=\alpha t^2+\beta|z|^2+\mathrm{Re}(\gamma\,tz)+\mathrm{Re}(\delta z^2),
\end{equation}
with $\alpha,\beta$ real and $\gamma,\delta$ complex. These are six real numbers, as many as in Eq.~\eqref{eq:voigt}.

Rotating the strain through $\theta=\pi/3$ must leave $w$ unchanged, because the crystal looks the same after this rotation. The rotation multiplies $\gamma$ by $e^{2\pi i/3}$ and $\delta$ by $e^{4\pi i/3}$. Neither factor is 1, so $\gamma=\delta=0$. The surviving terms contain $t$ and $|z|$, which no rotation changes. The layer is therefore elastically isotropic in its plane.

Name the two remaining constants by $\alpha=(\lambda+\mu)/2$ and $\beta=\mu/2$:
\begin{equation}
w=\tfrac12(\lambda+\mu)t^2+\tfrac12\mu|z|^2
=\tfrac12\lambda\,t^2+\mu\sum_{ij}\varepsilon_{ij}^2 .
\label{eq:lame}
\end{equation}
The second form follows from $\sum_{ij}\varepsilon_{ij}^2=(t^2+|z|^2)/2$. Comparison with Eq.~\eqref{eq:voigt} gives
\begin{equation}
C_{11}=C_{22}=\lambda+2\mu,\quad C_{12}=\lambda,\quad
C_{66}=\mu=\tfrac12(C_{11}-C_{12}),
\end{equation}
and $C_{16}=C_{26}=0$.

A threefold axis suffices for the same result. For $\theta=2\pi/3$ the two factors are $e^{4\pi i/3}$ and $e^{2\pi i/3}$, and again neither is 1. A fourfold axis does not suffice: for $\theta=\pi/2$ the factor of $\delta$ is 1, and the term in $z^2$ may stay.

\subsection{Problem 2: Young's modulus and Poisson ratio}

A strip of the layer is pulled along $x$, and its long edges are free. Find the ratio $Y=\sigma_{xx}/\varepsilon_{xx}$ and the Poisson ratio $\nu=-\varepsilon_{yy}/\varepsilon_{xx}$. Which values of $\nu$ does stability allow?

\paragraph{Solution.}
The stress follows from the energy in Eq.~\eqref{eq:lame} by differentiation with respect to the strain:
\begin{equation}
\sigma_{ij}=\lambda\,t\,\delta_{ij}+2\mu\,\varepsilon_{ij}.
\label{eq:stress}
\end{equation}
Here $\delta_{ij}$ is the Kronecker symbol. In the uniformly strained strip, free edges mean $\sigma_{yy}=\sigma_{xy}=0$. The second condition gives $\varepsilon_{xy}=0$. The first one reads
\begin{equation}
\lambda\,\varepsilon_{xx}+(\lambda+2\mu)\,\varepsilon_{yy}=0
\quad\Rightarrow\quad
\nu=\frac{\lambda}{\lambda+2\mu}.
\label{eq:nu}
\end{equation}
Insert this $\varepsilon_{yy}$ into $\sigma_{xx}=(\lambda+2\mu)\varepsilon_{xx}+\lambda\varepsilon_{yy}$:
\begin{equation}
Y=\frac{(\lambda+2\mu)^2-\lambda^2}{\lambda+2\mu}
=\frac{4\mu(\lambda+\mu)}{\lambda+2\mu}.
\label{eq:Y}
\end{equation}

For stability, $w$ must be positive for every nonzero strain. In Eq.~\eqref{eq:lame} the numbers $t$ and $z$ can be chosen independently, so the condition is $\mu>0$ and $\lambda+\mu>0$. Then $\lambda+2\mu>0$ as well. Equation~\eqref{eq:nu} gives
\begin{equation}
1-\nu=\frac{2\mu}{\lambda+2\mu}>0,\qquad
1+\nu=\frac{2(\lambda+\mu)}{\lambda+2\mu}>0 .
\label{eq:onepm}
\end{equation}
A stable isotropic layer thus has $-1<\nu<1$. The second relation also turns Eq.~\eqref{eq:Y} into $Y=2\mu(1+\nu)$.

\subsection{Problem 3: the two sound speeds}

Find the plane waves of the layer and their speeds.

\paragraph{Solution.}
The net force per area on a small element is the divergence of the stress. Newton's law with Eq.~\eqref{eq:stress} becomes
\begin{equation}
\rho\,\partial_t^2\mathbf u=\mu\nabla^2\mathbf u+(\lambda+\mu)\nabla(\nabla\cdot\mathbf u).
\end{equation}
Insert $\mathbf u=\mathbf e\cos(\mathbf q\cdot\mathbf r-\omega t)$, where $\mathbf e$ is a constant vector in the plane and $t$ in the cosine is the time:
\begin{equation}
\rho\omega^2\mathbf e=\mu q^2\mathbf e+(\lambda+\mu)\,\mathbf q\,(\mathbf q\cdot\mathbf e).
\end{equation}
For $\mathbf e$ parallel to $\mathbf q$ the last term equals $(\lambda+\mu)q^2\mathbf e$. For $\mathbf e$ perpendicular to $\mathbf q$ it vanishes. These two directions span the plane, so there are two waves for each $\mathbf q$. Their speeds $\omega/q$ are
\begin{equation}
v_{\mathrm{LA}}=\sqrt{\frac{\lambda+2\mu}{\rho}},\qquad
v_{\mathrm{TA}}=\sqrt{\frac{\mu}{\rho}} .
\label{eq:speeds}
\end{equation}
Neither speed depends on the direction of $\mathbf q$, as the isotropy of Problem 1 requires.

\subsection{Problem 4: elastic constants from sound speeds}

Express the ratio of the speeds by $\nu$, and find $\nu$ and $Y$ from $\rho$ and the two speeds. Evaluate them for a model layer with the assumed values $\rho=$ 2 × 10⁻⁶ kg/m$^2$, $v_{\mathrm{LA}}=$ 7 km/s and $v_{\mathrm{TA}}=$ 4.5 km/s.

\paragraph{Solution.}
Divide the squares of the two speeds in Eq.~\eqref{eq:speeds} and use the first relation in Eq.~\eqref{eq:onepm}:
\begin{equation}
\left(\frac{v_{\mathrm{TA}}}{v_{\mathrm{LA}}}\right)^2=\frac{\mu}{\lambda+2\mu}=\frac{1-\nu}{2}.
\label{eq:ratio}
\end{equation}
The density has dropped out. Since $-1<\nu<1$, the right side lies between 0 and 1, and the transverse wave is the slower one in every stable isotropic layer.

Solve for $\nu$, then use $Y=2\mu(1+\nu)$ with $\mu=\rho v_{\mathrm{TA}}^2$:
\begin{equation}
\nu=1-2\frac{v_{\mathrm{TA}}^2}{v_{\mathrm{LA}}^2},\qquad
Y=4\rho v_{\mathrm{TA}}^2\left(1-\frac{v_{\mathrm{TA}}^2}{v_{\mathrm{LA}}^2}\right).
\label{eq:inverse}
\end{equation}
The model layer has $\nu=$ 0.173 and $Y=$ 95.1 N/m.

\subsection{Problem 5: the triangular lattice of springs}

Equal atoms form a triangular lattice with lattice constant $a$. Springs of stiffness $k$ join nearest neighbours and have their natural length at rest. The springs act along the bonds, and no other forces are present. Find $\lambda$, $\mu$, $\nu$ and $Y$.

\paragraph{Solution.}
Under a uniform strain, the two bonds on opposite sides of an atom pull on it with opposite forces. Every atom stays in equilibrium when it follows the uniform strain, so the energy can be computed from that motion.

A bond along the unit vector $\mathbf n$ lengthens, to first order, by
\begin{equation}
\Delta=a\sum_{ij}n_i\varepsilon_{ij}n_j .
\end{equation}
Because the springs are unstretched at rest, the energy of a bond to second order in the strain is $k\Delta^2/2$. Each atom has six neighbours and shares each bond with one of them, which leaves three bonds per atom. Their directions are $\varphi_l=0,\ \pi/3,\ 2\pi/3$. The area per atom is $A=\sqrt3\,a^2/2$. Hence
\begin{equation}
w=\frac{1}{A}\,\frac{k}{2}\sum_{l=1}^{3}\Delta_l^2
=\frac{k}{\sqrt3}\sum_{l=1}^{3}\left(\frac{\Delta_l}{a}\right)^2 .
\end{equation}

In the variables of Problem 1,
\begin{equation}
\frac{\Delta_l}{a}=\tfrac12\left[t+\mathrm{Re}\left(ze^{-2i\varphi_l}\right)\right].
\end{equation}
Square this and sum over the three bonds. The factors $e^{-2i\varphi_l}$ add up to zero, and so do the factors $e^{-4i\varphi_l}$. The term linear in $z$ drops out, and the square of the real part contributes $3|z|^2/2$ inside the sum:
\begin{equation}
\sum_{l=1}^{3}\left(\frac{\Delta_l}{a}\right)^2
=\tfrac34t^2+\tfrac38|z|^2,
\qquad
w=\frac{\sqrt3\,k}{4}t^2+\frac{\sqrt3\,k}{8}|z|^2 .
\end{equation}
Comparison with Eq.~\eqref{eq:lame} yields $\lambda+\mu=\sqrt3\,k/2$ and $\mu=\sqrt3\,k/4$, so
\begin{equation}
\lambda=\mu=\frac{\sqrt3}{4}k .
\label{eq:spring}
\end{equation}
Equations~\eqref{eq:nu} and \eqref{eq:Y} then give
\begin{equation}
\nu=\frac13,\qquad Y=\frac83\mu=\frac{2k}{\sqrt3}.
\label{eq:springY}
\end{equation}
The stiffness sets the scale of $Y$, while $\nu$ contains neither $k$ nor $a$. The model layer of Problem 4 has a Poisson ratio below $1/3$. No choice of $k$, $a$ and atomic mass lets this spring lattice reproduce both of its speeds.

\subsection{Problem 6: sound from the motion of the atoms}

Let each atom of the spring lattice have mass $M$. Find the sound speeds from Eq.~\eqref{eq:speeds}, then confirm them from Newton's law for the atoms. How does a finite wavelength change the speeds for $\mathbf q$ along a bond?

\paragraph{Solution.}
The density is $\rho=M/A=2M/(\sqrt3\,a^2)$. With Eq.~\eqref{eq:spring} the elastic theory gives
\begin{equation}
v_{\mathrm{TA}}^2=\frac{3ka^2}{8M},\qquad
v_{\mathrm{LA}}^2=\frac{9ka^2}{8M}.
\label{eq:springv}
\end{equation}

For the atoms, insert a plane wave of polarization $\mathbf e$ into the linearized equations of motion. The neighbours at $+a\mathbf n_l$ and $-a\mathbf n_l$ together give
\begin{equation}
M\omega^2\mathbf e=2k\sum_{l=1}^{3}\left[1-\cos(a\,\mathbf q\cdot\mathbf n_l)\right]\mathbf n_l(\mathbf n_l\cdot\mathbf e).
\label{eq:dyn}
\end{equation}
For $qa\to0$ the bracket tends to $(a\,\mathbf q\cdot\mathbf n_l)^2/2$. Let $x_l$ be the angle between $\mathbf n_l$ and $\mathbf q$. The matrix acting on $\mathbf e$ then has the following entries, in units of $ka^2q^2$ and in the axes parallel and perpendicular to $\mathbf q$:
\begin{equation}
\sum_l\cos^4x_l=\tfrac98,\qquad
\sum_l\cos^2x_l\sin^2x_l=\tfrac38,\qquad
\sum_l\cos^3x_l\sin x_l=0 .
\end{equation}
The sums follow when the powers are written with the double and fourfold angles, whose sines and cosines cancel over the three bonds. The zero off the diagonal separates the two polarizations, and the diagonal entries reproduce Eq.~\eqref{eq:springv} for every direction of $\mathbf q$.

Now keep $qa$ finite and put $\mathbf q$ along the bond $\varphi_1=0$. The other two bonds have $\mathbf q\cdot\mathbf n_l=\pm q/2$, and their contributions off the diagonal cancel. Equation~\eqref{eq:dyn} becomes
\begin{equation}
\omega_{\mathrm{TA}}^2=\frac{6k}{M}\sin^2\frac{qa}{4},
\end{equation}
\begin{equation}
\omega_{\mathrm{LA}}^2=\frac{k}{M}\left[2(1-\cos qa)+1-\cos\frac{qa}{2}\right].
\end{equation}
At a wavelength of 20 lattice constants, the phase speed $\omega/q$ lies below its long-wave limit by 0.10 percent for the TA wave and by 0.38 percent for the LA wave.

\subsection{Problem 7: a model channel layer}

A two-dimensional transistor channel is modelled by the spring lattice with the assumed values $k=$ 100 N/m, $a=$ 0.3 nm and $M=$ 100 amu. Find its elastic constants and sound speeds. Then find

\begin{enumerate}
\item the tension per width at a strain of 0.01 along $x$, once with free long edges and once with the width held fixed;
\item the times that long-wave LA and TA pulses need to cross a length of 100 nm.
\end{enumerate}

\paragraph{Solution.}
Equations~\eqref{eq:spring} and \eqref{eq:springY} give $\lambda=\mu=$ 43.3 N/m, $Y=$ 115 N/m and $\nu=1/3$. In the notation of Problem 1, $C_{11}=3\mu=$ 130 N/m, while $C_{12}=C_{66}=\mu$.

With free edges the tension is $Y\varepsilon_{xx}=$ 1.15 N/m, and the width shrinks by the fraction $\varepsilon_{xx}/3=$ 0.00333. With fixed width, $\varepsilon_{yy}=0$ and the tension is $C_{11}\varepsilon_{xx}=$ 1.30 N/m. The ratio of the two tensions is
\begin{equation}
\frac{C_{11}}{Y}=\frac{3\mu}{8\mu/3}=\frac98 .
\end{equation}
Holding the width thus raises the tension by one eighth.

The density is $\rho=$ 2.13 × 10⁻⁶ kg/m$^2$. Equation~\eqref{eq:springv} gives $v_{\mathrm{LA}}=$ 7.81 km/s and $v_{\mathrm{TA}}=$ 4.51 km/s. The pulses take 12.8 ps and 22.2 ps. For $\nu=1/3$, Eq.~\eqref{eq:ratio} reads
\begin{equation}
\left(\frac{v_{\mathrm{TA}}}{v_{\mathrm{LA}}}\right)^2=\frac{1-1/3}{2}=\frac13,
\end{equation}
so the TA pulse needs $\sqrt3$ times as long as the LA pulse. This factor is the same for all values of $k$, $a$ and $M$. The speeds and the density, inserted into Eq.~\eqref{eq:inverse}, return $\nu=1/3$ and the value of $Y$ found above.